# Why an imaginary potential alone does not describe phonon scattering

**Q:** I am modelling electron transport through an InP nanowire. Phonons give each electron a finite lifetime, so I add \(-i\Gamma/2\) to the Hamiltonian, with \(\Gamma/\hbar\) equal to the scattering rate. The contacts are already in the Green function. I take that to be the whole effect of the phonons. What does the term do to the current?

**A:** Follow the flux through one site. Take a chain with spacing \(a\), hopping \(-t\) and site energies \(\varepsilon_i\):
\[
E\psi_i=\varepsilon_i\psi_i-t(\psi_{i+1}+\psi_{i-1})-\tfrac{i}{2}\Gamma\psi_i .
\]
Multiply by \(\psi_i^*\) and take the imaginary part. The terms in \(E\) and \(\varepsilon_i\) are real and drop out:
\[
0=-t\,\mathrm{Im}(\psi_i^*\psi_{i+1})-t\,\mathrm{Im}(\psi_i^*\psi_{i-1})-\tfrac12\Gamma|\psi_i|^2 .
\]
The particle current on the bond to the right is \(J_{i+1/2}=(2t/\hbar)\,\mathrm{Im}(\psi_i^*\psi_{i+1})\). On the left bond, exchanging the two factors changes the sign, so \(J_{i-1/2}=-(2t/\hbar)\,\mathrm{Im}(\psi_i^*\psi_{i-1})\). Multiplying by \(2/\hbar\) gives
\[
J_{i+1/2}-J_{i-1/2}=-\frac{\Gamma}{\hbar}|\psi_i|^2 .
\]
In a steady state the right side should be zero, but here every occupied site loses electrons. For a wave travelling one way with speed \(v\), \(J=v|\psi|^2/a\), hence
\[
\frac{dJ}{dx}=-\frac{J}{\ell},\qquad \ell=\frac{\hbar v}{\Gamma},\qquad J(L)=J(0)e^{-L/\ell}.
\]
This holds when \(\Gamma\) is much smaller than the kinetic energy, so that the edges of the absorbing region reflect little.

**Q:** But the self-energy of an electron coupled to phonons really does have a negative imaginary part. How can a correct derivation give a wrong result?

**A:** The derivation is correct for the amplitude it describes, that of an electron which has not changed the phonon state. Put one phonon mode on one site of an infinite chain. Let \(\varphi_n\) be the site amplitude with \(n\) phonons present, and start with none. The coupling \(g\) links \(\varphi_0\) to \(\varphi_1\). Write the equations for all \(n\ge1\) as \(K\varphi=g\,u_1\varphi_0\), where \(u_1\) selects \(n=1\). Eliminating these amplitudes adds to the equation for \(\varphi_0\) the self-energy
\[
\Sigma_{\rm eff}=g^2(K^{-1})_{11}.
\]
The leads enter \(K\) through escape widths \(\Gamma_n\), so \(K-K^\dagger=i\Gamma_Q\), with \(\Gamma_Q\) the diagonal matrix of the \(\Gamma_n\). Multiply by \(K^{-1}\) on the left and \(K^{-1\dagger}\) on the right:
\[
K^{-1\dagger}-K^{-1}=iK^{-1}\Gamma_QK^{-1\dagger}.
\]
Take the 11 element, divide by \(i\) and use the symmetry of \(K\):
\[
-2\,\mathrm{Im}(K^{-1})_{11}=\sum_{n\ge1}\Gamma_n|(K^{-1})_{n1}|^2 .
\]
Since \(\varphi_n=g(K^{-1})_{n1}\varphi_0\), multiplying by \(g^2|\varphi_0|^2\) gives
\[
-2\,\mathrm{Im}\Sigma_{\rm eff}\,|\varphi_0|^2=\sum_{n\ge1}\Gamma_n|\varphi_n|^2 .
\]
The left side is what the imaginary potential removes. The right side is the flux that leaves through the leads with phonons excited.

For an 80 meV electron, a 43 meV phonon, hopping \(t=0.476\) eV and \(g=50\) meV, solving all channels gives 0.955 of the incident flux without a phonon and 0.045 with phonons. The sink term removes 0.045. Those electrons are still in the wire or its leads, at lower energy. The error comes from keeping the removal and then treating the remaining amplitude as the whole electron population.

**Q:** So the electrons must be put back. Where does that enter a Green-function calculation?

**A:** It enters the equation for occupation, which is separate from the equation for \(G\). Let \(G=[E-H-\Sigma]^{-1}\), with \(\Sigma\) containing source, drain and phonons, and let \(\Gamma_{\rm tot}=i(\Sigma-\Sigma^\dagger)\). Then \((G^\dagger)^{-1}-G^{-1}=\Sigma-\Sigma^\dagger=-i\Gamma_{\rm tot}\). Multiplying by \(G^\dagger\) on the left and \(G\) on the right, or in the opposite order, gives
\[
A\equiv i(G-G^\dagger)=G^\dagger\Gamma_{\rm tot}G=G\Gamma_{\rm tot}G^\dagger .
\]
\(A\) counts the available states. To fill them we need sources. A random source \(s\) produces \(\psi=Gs\), so if \(S\) is the correlation matrix of all the sources, the electron correlation function is
\[
G^n=GSG^\dagger,\qquad S=\Gamma_Sf_S+\Gamma_Df_D+\Sigma_{\rm in}.
\]
The first two terms are injection from source and drain with Fermi functions \(f_S,f_D\). The third is scattering into a state from other states.

With \(i\hbar\dot\psi=(H+\Sigma)\psi+s\), the source changes the norm at the rate
\[
\frac{1}{i\hbar}(\psi^\dagger s-s^\dagger\psi)=\frac{i}{\hbar}s^\dagger(G-G^\dagger)s=\frac{1}{\hbar}s^\dagger As .
\]
Inflow is therefore \(\mathrm{Tr}[SA]/\hbar\), and outflow is \(\mathrm{Tr}[\Gamma_{\rm tot}G^n]/\hbar\). With two spins, and with \(e\) times the electron flow into the channel counted as positive, contact \(c\) supplies
\[
I_c=\frac{2e}{h}\int dE\,\mathrm{Tr}[\Gamma_cf_cA-\Gamma_cG^n].
\]
The total balances at each energy, because cyclic order in the trace gives \(\mathrm{Tr}[SG^\dagger\Gamma_{\rm tot}G]=\mathrm{Tr}[\Gamma_{\rm tot}GSG^\dagger]\). Subtracting the phonon part leaves
\[
I_S+I_D=-\frac{2e}{h}\int dE\,\mathrm{Tr}[\Sigma_{\rm in}A-\Gamma G^n],
\]
where \(\Gamma\) now means the phonon part alone. If you set \(\Sigma_{\rm in}=0\), the right side is \((2e/h)\int dE\,\mathrm{Tr}[\Gamma G^n]\), which is positive whenever the absorbing sites are occupied. The contacts then feed a sink.

**Q:** What is the simplest in-scattering that repairs this, and how much does it change the transmission?

**A:** For elastic scattering, set \(\Sigma_{{\rm in},i}=\Gamma G^n_{ii}/A_{ii}\) at each site. The bracket then vanishes there at each energy.

To find the transmission, ignore interference between successive scatterings and follow the right- and left-going fluxes \(I_+\) and \(I_-\). Each collision returns the electron, with share \(\beta\) reversed:
\[
\frac{dI_+}{dx}=-\frac{I_+}{\ell}+\frac{(1-\beta)I_++\beta I_-}{\ell}=-\frac{\beta}{\ell}(I_+-I_-),
\]
\[
-\frac{dI_-}{dx}=-\frac{I_-}{\ell}+\frac{(1-\beta)I_-+\beta I_+}{\ell}=\frac{\beta}{\ell}(I_+-I_-).
\]
Both derivatives equal \(-\beta(I_+-I_-)/\ell\), so the net flux \(I_+-I_-\) is constant. For unit flux entering on the left and none on the right, it equals \(I_+(L)=T\). Integrating the first equation gives \(T=1-\beta LT/\ell\), or
\[
T=\frac{1}{1+\beta L/\ell}.
\]
A local scatterer emits equally in both directions, so \(\beta=\tfrac12\). At 80 meV, with \(\ell=37.4\) nm (the value for phonon emission alone, on a lattice of spacing 0.5 nm; the parabolic band gives 37.6 nm), the full single-energy Green-function calculation gives:

| \(L\) (nm) | sink | conserving |
|---:|---:|---:|
| 20 | 0.587 | 0.789 |
| 40 | 0.344 | 0.652 |
| 80 | 0.118 | 0.483 |
| 160 | 0.014 | 0.319 |

The formulas \(e^{-L/\ell}\) and \(1/(1+L/2\ell)\) reproduce these columns to within 0.001.

The limits show what has changed. For \(L\ll\ell\), the sink gives \(1-L/\ell\) and the conserving wire \(1-L/2\ell\), so the two differ even at first order. For \(L\gg\ell\), an exponential is replaced by \(2\ell/L\), which is ohmic scaling. If all scattering is forward, \(\beta=0\) and \(T=1\), while the sink still gives \(e^{-L/\ell}\).

**Q:** Could I keep the sink and adjust \(\Gamma\) until the transmission is right?

**A:** You could match one length. The conserving value 0.652 at 40 nm needs a decay length \(40/\ln(1/0.652)\approx94\) nm. At 160 nm, the value 0.319 needs \(160/\ln(1/0.319)\approx140\) nm. No single \(\Gamma\) serves both, and the source and drain currents still disagree.

Partial repair is not enough either. If a fraction \(c\) is returned, the loss per unit incident flux is \((1-c)\) times the number of collisions. In the conserving wire that number is \(\int(I_++I_-)dx/\ell\). From the equations above, \(I_-=\beta T(L-x)/\ell\) and \(I_+=T+I_-\), so the integral is
\[
\frac{TL}{\ell}\left(1+\frac{\beta L}{\ell}\right)=\frac{L}{\ell},
\]
which is 1.07 at 40 nm. Returning 90% should therefore lose about 0.107 to first order in \(1-c\). The full calculation gives 0.100, since an electron that has been lost cannot collide again.

**Q:** Optical phonons change the electron's energy, though. Putting the electron back at the same energy cannot be right for them. What is the matching term then?

**A:** An electron arrives at \(E\) from \(E+\hbar\omega\) by emission, or from \(E-\hbar\omega\) by absorption. To leave \(E\) it needs an empty state, counted by \(G^p=A-G^n\). For local coupling \(D\) and phonon number \(N\), the self-consistent Born approximation has, at each site,
\[
\Sigma_{\rm in}(E)=D[(N+1)G^n(E+\hbar\omega)+NG^n(E-\hbar\omega)],
\]
\[
\Sigma_{\rm out}(E)=D[(N+1)G^p(E-\hbar\omega)+NG^p(E+\hbar\omega)],
\]
and \(\Gamma=\Sigma_{\rm in}+\Sigma_{\rm out}\). The same \(D\) and \(N\) appear in both lines, and \(G^n\) and \(G^p\) are tied together by \(G^n+G^p=A\). That is what "matching" means here. The local balance becomes
\[
\Sigma_{\rm in}A-\Gamma G^n=\Sigma_{\rm in}(G^n+G^p)-(\Sigma_{\rm in}+\Sigma_{\rm out})G^n=\Sigma_{\rm in}G^p-\Sigma_{\rm out}G^n .
\]
Now integrate the last term over energy. Replace \(E\) by \(E+\hbar\omega\) in its emission part and by \(E-\hbar\omega\) in its absorption part:
\[
\int\Sigma_{\rm out}G^n\,dE=D\int[(N+1)G^p(E)G^n(E+\hbar\omega)+NG^p(E)G^n(E-\hbar\omega)]dE .
\]
This is \(\int\Sigma_{\rm in}G^p\,dE\). Number is conserved at each site after integration over energy, but in general not at each energy.

The electrons' energy is not conserved. An emission takes an electron out at \(E+\hbar\omega\) and returns it at \(E\), so the contacts must supply \(\hbar\omega\) for each net emission:
\[
P=\frac{2\hbar\omega}{h}\int dE\sum_iD[(N+1)G^n_{ii}(E+\hbar\omega)G^p_{ii}(E)-NG^n_{ii}(E)G^p_{ii}(E+\hbar\omega)].
\]

**Q:** Can you show this for my wire, with numbers?

**A:** Take a 40 nm channel at 300 K with one parabolic subband. The mass is \(0.08m_0\), the phonon energy 43 meV and \(N=0.234\). The source Fermi level lies 20 meV above the band edge, and a 60 mV drop is imposed linearly.

The coupling strength comes from the Fröhlich model of polar scattering, \(|M_Q|^2=C/(VQ^2)\), where \(V\) is the volume and
\[
C=\frac{e^2\hbar\omega}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),
\]
with the relative permittivities set to \(\varepsilon_\infty=9.6\) and \(\varepsilon_s=12.5\) as rough model inputs. The transverse density is proportional to \(e^{-r^2/w^2}\) with \(w=2.5\) nm, and its squared form factor is \(e^{-p^2w^2/2}\) for transverse wave number \(p\). For momentum transfer \(q\) along the wire, the sum over \(p\) gives
\[
K(q)=\frac{C}{4\pi^2}\int\frac{e^{-p^2w^2/2}}{p^2+q^2}\,d^2p=\frac{C}{4\pi}e^{s}E_1(s),\qquad s=\frac{q^2w^2}{2},
\]
where \(E_1(s)=\int_s^\infty e^{-u}du/u\). The golden rule has a factor \(2\pi\), and each final direction has \(1/(2\pi\hbar v')\) states per unit energy and length. The emission width is therefore
\[
\Gamma=(N+1)\frac{K(k-k')+K(k+k')}{\hbar v'},
\]
with \(k,k'\) the wave numbers before and after emission and \(v'\) the final speed.

In the local model the emission width is \(D(N+1)A_{ii}(E-\hbar\omega)\), with \(A_{ii}=2a/\hbar v'\) in a uniform wire. Equating the two widths at 80 meV gives \(D=1.116\times10^{-3}\) eV² for \(a=1\) nm. To follow the arithmetic, use \(k=0.4099\) and \(k'=0.2787\) nm⁻¹. Then \(\hbar^2/2m=0.080/0.4099^2=0.476\) eV nm² and \(\hbar v'=2(0.476)(0.2787)=0.265\) eV nm, so
\[
\Gamma=\frac{2(1)(1.116\times10^{-3})(1.234)}{0.265}\ {\rm eV}\approx10.4\ {\rm meV}.
\]
This is a rate of \(1.6\times10^{13}\) s⁻¹.

I then solved the Born equations, kept the converged \(\Gamma\), and deleted \(\Sigma_{\rm in}\). Both cases therefore have the same \(G\) and the same available states. Only the in-scattering differs.

- Conserving: 1.52 µA enters from the source and 1.52 µA leaves at the drain, with a relative imbalance of \(2\times10^{-7}\) left by the iteration. The channel holds 4.2 electrons.
- Sink alone: 2.14 µA enters from the source and 0.87 µA also enters from the drain. All 3.00 µA disappears, which is \(1.9\times10^{13}\) electrons per second. The channel holds 2.1 electrons.

The drain current has reversed its sign. The source current even exceeds the phonon-free value of 1.89 µA. That value is a net one, from which electrons arriving at the source from the channel have been subtracted, and the sink removes many of those before they arrive.

In the conserving case 32.6 nW goes into phonons. The bias supplies \(1.52\ \mu{\rm A}\times60\ {\rm mV}=91\) nW, so the remainder is the net heat released in the contacts. The drain receives more than this and the source is cooled, because the electrons leave it on average from above its Fermi level. Per transmitted electron the channel takes \(32.6/1.52=21\) meV, about half a phonon.

**Q:** At zero bias, surely, the sink does no harm?

**A:** It fails there too. In equilibrium \(G^n=fA\) should hold. Put this form into the Born expressions, with \(x=e^{(E-\mu)/kT}\), \(1-f(E)=xf(E)\) and \(N+1=Ne^{\hbar\omega/kT}\). For the terms containing \(A(E+\hbar\omega)\), write \(f_+=f(E+\hbar\omega)\):
\[
N(1-f_+)=Nxe^{\hbar\omega/kT}f_+=x(N+1)f_+ .
\]
For those containing \(A(E-\hbar\omega)\), write \(f_-=f(E-\hbar\omega)\):
\[
(N+1)(1-f_-)=(N+1)xe^{-\hbar\omega/kT}f_-=xNf_- .
\]
Hence \(\Sigma_{\rm out}=x\Sigma_{\rm in}\), \(\Gamma=(1+x)\Sigma_{\rm in}\) and \(\Sigma_{\rm in}=f\Gamma\). Every source now carries the same \(f\), so \(G^n=G(f\Gamma_{\rm tot})G^\dagger=fA\), as assumed, and both contact currents vanish.

With the sink alone, the unbiased wire draws 1.39 µA from each contact and holds about half of its equilibrium charge. In a calculation that also solved for the electrostatic potential, this missing charge would distort the bands as well.

**Q:** How close is the model to a real InP wire?

**A:** The material values are rough typical ones. The wire is very narrow, and the 60 mV bias is small. The mean field is 0.015 MV/cm. One assumption with a large effect is local coupling. Polar scattering favours small momentum transfer, and at 80 meV its backward share is 0.15, not 0.5. In the two-stream formula this raises the 40 nm transmission from 0.65 to 0.86. That formula is elastic, and the share rises toward 0.5 at the emission threshold, where \(k'\to0\) makes the two momentum transfers equal, so these figures give the direction of the effect and not its size. The backward coupling \(K(k+k')\) is at most about \(0.85\,Da\) for any transition within the subband, so the local model overstates backscattering and with it the resistance caused by phonons.

Nonparabolicity would raise the mass by roughly 20 to 30% at this energy, depending on the shape of the confining potential. The omitted real part of the self-energy, estimated for an empty band, is about \(-5\) meV at the band edge, against \(kT=26\) meV; it grows in size toward the emission threshold at 43 meV, and filling of the band changes these values. About 5% of the source flux has enough energy to reach the second subband at the drain. The bias is 4% of the gap energy, too small to align valence states with conduction states across the channel. Confined and interface phonon modes, acoustic phonons, surface roughness, screening of the polar coupling by the electrons and self-consistent electrostatics are left out. The optical phonons are held at their 300 K occupation, although in a real wire the power they receive could raise \(N\) and strengthen the scattering. The currents therefore illustrate the model and do not predict a device. The balance argument itself does not depend on these material values. The remaining inputs and error sizes are in the numerical output.

**Q:** When may I use the imaginary potential by itself?

**A:** Use it when you want the part of the wave that has not scattered, or when carriers really leave the population you are counting, as in capture by a trap. In the second case the lost current must appear somewhere else in the device's account. For phonon scattering within the channel, keep \(-i\Gamma/2\) in \(G\) and compute \(\Sigma_{\rm in}\) from the same coupling. Then check that \(I_S+I_D=0\), and that both currents vanish at zero bias. These checks are necessary but not sufficient: the elastic repair passes both while giving no energy to the phonons, so compare the energy flow from the contacts with \(P\) as well.

## Values computed for the example and the checks

```
InP rough inputs: mass 0.08 m0, LO phonon 43 meV, gap 1.34 eV
InP rough permittivities: high-frequency 9.6, static 12.5
temperature 300 K, kT 25.85 meV, phonon number 0.2338
length 40 nm, site spacing 1.0 nm, wire width w 2.5 nm
source Fermi level above band edge 20 meV, bias 60 mV
mean field 0.0150 MV/cm
reference kinetic energy 80 meV
wave numbers before/after emission 0.4099 / 0.2787 1/nm
Gamma at reference energy 10.377 meV
emission rate 1.577e+13 1/s
local coupling D 1.1164e-03 eV^2
scattering length ell 37.42 nm
one-mode model: coupling 50 meV
one-mode model: zero-phonon flux 0.95499 (fraction)
one-mode model: flux with phonons 0.04501 (fraction)
one-mode model: sink from imaginary part 0.04501 (fraction)
transmission: L(nm), sink, exp rule, conserving, 1/(1+L/2ell)
     20  0.5866  0.5860  0.7891  0.7891
     40  0.3438  0.3434  0.6516  0.6517
     80  0.1181  0.1179  0.4832  0.4834
    160  0.0139  0.0139  0.3186  0.3187
sink, 40 nm: fraction of incident flux lost 0.6560
90% returned, 40 nm: lost 0.1003, to drain 0.6036
ballistic source current 1.8933 uA
conserving: source 1.5221 uA, drain -1.5221 uA
conserving: relative imbalance 1.6e-07
conserving: current moved between energies 0.5886 uA
conserving: power from contacts 32.593 nW
conserving: power into phonons 32.593 nW
sink only: source 2.1351 uA, drain 0.8690 uA
sink only: lost current 3.0041 uA
sink only: electrons lost 1.875e+13 1/s
electrons in channel: conserving 4.2140, sink 2.1101
zero bias, sink: source 1.3930 uA, drain 1.3930 uA
zero bias, conserving: source 2.4e-07 uA
zero bias: sink filling / equilibrium filling 0.5106
Born iterations at bias 23 (count)
neglected: polar backward share 0.1516, local model 0.5 (fraction)
two-stream T, 40 nm: local 0.6517, polar share 0.8606
neglected: real self-energy at band edge -4.76 meV
neglected: nonparabolic mass rise 29.4 %
subband spacing 152.4 meV
neglected: second-subband supply at source 1.03 %
neglected: source flux able to reach it at drain 5.12 %
lattice velocity error at reference energy 2.12 %
current change on halving the energy step 0.26 %
bias energy / gap 0.0448 (ratio)
```
